**Recovering GaN/AlN interface charge with two averaging windows**

The program builds a synthetic superlattice potential and recovers the screened charge $\sigma_{\rm tot}=\varepsilon_0(F_b-F_w)$ and the polarisation charge $\sigma_P=\varepsilon_0(\varepsilon_bF_b-\varepsilon_wF_w)$. Here $F_w,F_b$ are the GaN and AlN layer fields along $+z$, and $\varepsilon_w,\varepsilon_b$ are the relative permittivities. It asserts that the recovered $\sigma_P$ agrees with the difference of zero-field polarisations put into the model, and that the self-consistent cell fields agree with the closed formula. It also asserts agreement between Fourier filtering and direct quadrature, and between the integrated averaged charge density and the field jump. For each window pair in the table, the ripple and the fitted-field error are compared with predictions from the harmonics of one bulk cell. The output gives $\sigma_P=10.00$ µC/cm² and $\sigma_{\rm tot}=1.054$ µC/cm² for matched windows. Shrinking both windows by 5% gives local field errors up to 8.5 MV/cm, but changes the fitted $\sigma_P$ by at most 0.15% for the two fit positions used. Windows four times too wide bias $\sigma_P$ by −1.37% until the fit region is shortened.

## Check in Python

```python
"""Macroscopic averaging of a synthetic GaN/AlN superlattice potential.

Result under test: box averages over the two bilayer periods a_w (GaN well)
and a_b (AlN barrier) leave straight lines of slope -F_w and -F_b inside the
layers, away from the disturbed interface cells. With no free charge,
    sigma_tot = eps0 (F_b - F_w)                  screened interface charge
    sigma_P   = eps0 (eps_b F_b - eps_w F_w)      = P0_w - P0_b
P0 is the zero-field dipole density of a neutral cell, eps the relative
permittivity, F the layer field along +z. A harmonic k left by wrong windows
w1, w2 is multiplied by sinc(k w1/2) sinc(k w2/2), sinc x = sin x / x.
All parameters are rough round values in the GaN/AlN regime. Internal units: SI.
"""
import numpy as np
from scipy.constants import e, epsilon_0 as eps0, hbar, k as k_B, m_e

nm = 1e-9
MVcm = 1e8            # V/m in one MV/cm
uCcm2 = 1e-2          # C/m2 in one uC/cm2
period = np.array([0.26, 0.25]) * nm
eps_r = np.array([10.0, 9.0])
P0 = np.array([-3.0, -13.0]) * uCcm2
lattice_a = 0.316 * nm
area = np.sqrt(3) / 2 * lattice_a**2
q_cation, q_anion = 3 * e / area, 5 * e / area
q_electron = q_cation + q_anion
plane_gap = 0.065 * nm
z_cation, z_anion = 5 / 8 * plane_gap, -3 / 8 * plane_gap
h_ion, h_electron = 0.04 * nm, 0.12 * nm


def bump_transform(g, half_width):
    """Fourier transform of (1 + cos(pi x/h)) / (2h) on |x| < h."""
    x = g * half_width / np.pi
    return np.sinc(x) + 0.5 * (np.sinc(x - 1) + np.sinc(x + 1))


def bump(x, half_width):
    return np.where(np.abs(x) < half_width,
                    (1 + np.cos(np.pi * x / half_width)) / (2 * half_width), 0)


def build(n_well, n_barrier, mixed=False):
    """Self-consistent polarisable cells in a periodic supercell."""
    kind = np.array([0] * n_well + [1] * n_barrier)
    length, p_zero, eps = period[kind], P0[kind].copy(), eps_r[kind].copy()
    if mixed:
        for i in (0, n_well - 1, n_well, n_well + n_barrier - 1):
            p_zero[i], eps[i] = P0.mean(), eps_r.mean()
    edges = np.concatenate([[0.0], np.cumsum(length)])
    centres = (edges[1:] + edges[:-1]) / 2
    total = edges[-1]
    g = 2 * np.pi * np.arange(1, 801) / total
    ions = bump_transform(g, h_ion) * (
        q_cation * np.exp(-1j * g * (centres + z_cation)[:, None])
        + q_anion * np.exp(-1j * g * (centres + z_anion)[:, None])).sum(0)
    cloud = q_electron * bump_transform(g, h_electron)
    edge_phase = np.exp(1j * edges[:, None] * g)
    pol = p_zero.copy()
    for _ in range(600):
        z_el = centres - pol * length / q_electron
        rho_g = (ions - cloud * np.exp(-1j * g * z_el[:, None]).sum(0)) / total
        v_g = rho_g / (eps0 * g**2)
        mean_field = -np.diff(2 * (edge_phase @ v_g).real) / length
        target = p_zero + eps0 * (eps - 1) * mean_field
        change = np.max(np.abs(target - pol))
        if change < 1e-11:
            break
        pol = pol + (target - pol) / eps
    assert change < 1e-11
    assert np.max(np.abs(z_el - centres)) + h_electron < period.min() / 2
    split = edges[n_well]
    return dict(L=total, g=g, v_g=v_g, field=mean_field, centres=centres,
                z_el=z_el, kind=kind,
                layers=[(0.0, split), (split, total)])


def potential(sl, z):
    return 2 * (np.exp(1j * np.asarray(z)[:, None] * sl["g"]) @ sl["v_g"]).real


def sample(sl):
    n = int(round(sl["L"] / (0.005 * nm)))
    return potential(sl, np.arange(n) * sl["L"] / n)


def layer_fit(samples, sl, windows, layer, drop=2.0, shift=0.0):
    """Filter the sampled potential, then fit a line inside one layer.
    drop: cells left out at each side; shift: displacement of region in cells."""
    n_grid = len(samples)
    n = np.arange(1, (n_grid + 1) // 2)
    g = 2 * np.pi * n / sl["L"]
    coef = np.fft.rfft(samples)[1:len(n) + 1] / n_grid
    for w in windows:
        coef = coef * np.sinc(g * w / (2 * np.pi))
    start, stop = sl["layers"][layer]
    a = period[layer]
    lo, hi = start + (drop + shift) * a, stop - (drop - shift) * a
    z = lo + (np.arange(1000) + 0.5) * (hi - lo) / 1000
    phase = np.exp(1j * z[:, None] * g)
    v = 2 * (phase @ coef).real
    local_field = -2 * (phase @ (1j * g * coef)).real
    dz = z - z.mean()
    return -(dz @ v) / (dz @ dz), z, v, local_field


def fields(samples, sl, windows, **kw):
    return np.array([layer_fit(samples, sl, windows, i, **kw)[0] for i in (0, 1)])


def pol_charge(f, eps=eps_r):
    return eps0 * (eps[1] * f[1] - eps[0] * f[0])


# Reference superlattice and matched recovery
sl = build(12, 12)
grid_v = sample(sl)
matched = tuple(period)
thick = np.array([stop - start for start, stop in sl["layers"]])
true_sigma = P0[0] - P0[1]
f_well = -true_sigma * thick[1] / (eps0 * (eps_r[0] * thick[1] + eps_r[1] * thick[0]))
F_closed = np.array([f_well, -f_well * thick[0] / thick[1]])
assert np.allclose(sl["field"], F_closed[sl["kind"]], rtol=1e-4)
F_fit = fields(grid_v, sl, matched)
sigma_P = pol_charge(F_fit)
sigma_tot = eps0 * (F_fit[1] - F_fit[0])
assert np.allclose(F_fit, F_closed, rtol=1e-4)
assert abs(sigma_P / true_sigma - 1) < 1e-4
sigma_coarse = pol_charge(fields(grid_v[::4], sl, matched))
assert abs(sigma_coarse / sigma_P - 1) < 1e-3

# Fourier filter against direct quadrature with the trapezoidal kernel
w1, w2 = 0.20 * nm, 0.15 * nm
_, z_t, v_t, _ = layer_fit(grid_v, sl, (w1, w2), 0)
half = (w1 + w2) / 2
s = -half + (np.arange(4000) + 0.5) * 2 * half / 4000
kernel = np.minimum(min(w1, w2), half - np.abs(s)) / (w1 * w2)
direct = np.sum(kernel * potential(sl, z_t[321] + s)) * 2 * half / 4000
assert abs(direct - v_t[321]) < 1e-4

# Interface charge from the real-space charge density
step = 0.001 * nm
n_real = int(round(sl["L"] / step))
z_real = np.arange(n_real) * step
rho = np.zeros(n_real)
for c, ze in zip(sl["centres"], sl["z_el"]):
    rho += q_cation * bump(z_real - c - z_cation, h_ion)
    rho += q_anion * bump(z_real - c - z_anion, h_ion)
    rho -= q_electron * bump(z_real - ze, h_electron)
rho_bar = rho.copy()
for a in period:
    m = int(round(a / step))
    rho_bar = np.convolve(rho_bar, np.ones(m) / m, mode="same")
i_well = int(round(thick[0] / 2 / step))
i_bar = int(round((thick[0] + thick[1] / 2) / step))
charge_integral = rho_bar[i_well:i_bar].sum() * step
assert abs(charge_integral / sigma_tot - 1) < 2e-3
one_cell = int(round(period[1] / step))
raw_integrals = np.cumsum(rho[i_well:i_bar + one_cell])[-one_cell:] * step
assert np.ptp(raw_integrals) > 10 * abs(sigma_tot)

# Harmonics of one bulk cell, used to predict the effect of wrong windows
orders = np.arange(1, 41)
harmonics = []
for layer in (0, 1):
    a, middle = period[layer], np.mean(sl["layers"][layer])
    x = (np.arange(400) + 0.5) * a / 400
    ends = potential(sl, [middle, middle + a])
    periodic = potential(sl, middle + x) - (ends[1] - ends[0]) * x / a
    harmonics.append(np.exp(-2j * np.pi * orders[:, None] * x / a) @ periodic / 400)


def predicted(layer, windows, shift, z):
    """Ripple waveform and field-fit error from the harmonics of one cell."""
    a, middle = period[layer], np.mean(sl["layers"][layer])
    kn = 2 * np.pi * orders / a
    c = harmonics[layer].copy()
    for w in windows:
        c = c * np.sinc(orders * w / a)
    wave = 2 * (np.exp(1j * (z - middle)[:, None] * kn) @ c).real
    ell = thick[layer] - 4 * a
    odd = -2 * (c * np.exp(1j * kn * shift * a)).imag
    moment = 2 * np.sin(kn * ell / 2) / kn**2 - ell * np.cos(kn * ell / 2) / kn
    return wave, -12 / ell**3 * np.sum(odd * moment)


cases = [("none", (0.0, 0.0)), ("GaN only", (period[0], 0.0)),
         ("matched", matched), ("mean twice", (period.mean(),) * 2),
         ("both +5%", tuple(1.05 * period)), ("both -5%", tuple(0.95 * period)),
         ("both +10%", tuple(1.10 * period)), ("both -40%", tuple(0.60 * period))]
rows = []
for name, windows in cases:
    ripple, local_error, sigma_error = [], [], []
    for shift in (0.0, 0.25):
        fitted = []
        for layer in (0, 1):
            f, z, v, loc = layer_fit(grid_v, sl, windows, layer, shift=shift)
            wave, f_error = predicted(layer, windows, shift, z)
            detrended = v + F_closed[layer] * z
            assert np.ptp(detrended - wave) < 2e-4
            assert abs(f - F_closed[layer] - f_error) < (
                0.01 * abs(f_error) + 1e-4 * abs(F_closed[layer]))
            fitted.append(f)
            if shift == 0:
                ripple.append(np.ptp(detrended) / 2)
                local_error.append(np.max(np.abs(loc - F_closed[layer])))
        sigma_error.append(100 * (pol_charge(fitted) / true_sigma - 1))
    rows.append((name, ripple, max(local_error), sigma_error))

# Small-mismatch product law for the first harmonic in the well
short = 0.95 * period
exact_factor = np.prod(np.sinc(short / period[0]))
product_law = np.prod(short / period[0] - 1)
assert abs(product_law / exact_factor - 1) < 0.2

# Windows that are too wide, before and after shortening the fit region
wide = tuple(4 * period)
wide_error = 100 * (pol_charge(fields(grid_v, sl, wide)) / true_sigma - 1)
wide_cured = 100 * (pol_charge(fields(grid_v, sl, wide, drop=4.5)) / true_sigma - 1)
assert abs(wide_error) > 0.5 and abs(wide_cured) < 0.02

# Thickness change and interface mixing
thicker, blurred = build(13, 12), build(12, 12, mixed=True)
F_thick = fields(sample(thicker), thicker, matched)
F_mixed = fields(sample(blurred), blurred, matched)
for f in (F_thick, F_mixed):
    assert abs(pol_charge(f) / true_sigma - 1) < 1e-3

# Neglected effects, with rough material values
gap_eV, mass_el, mass_hole, breakdown = 3.4, 0.2, 1.5, 3 * MVcm
e33, C33 = 1.0, 400e9
drop_V = abs(F_fit[0]) * thick[0]
gap_left = gap_eV - drop_V
assert gap_left > 0


def carriers(T):
    dos = np.sqrt(mass_el * mass_hole) * m_e * k_B * T / (np.pi * hbar**2)
    return dos * np.exp(-gap_left * e / (2 * k_B * T))


assert carriers(600) < 1e-3 * sigma_tot / e
strain = e33 * F_fit / C33
eps_shift = e33**2 / (C33 * eps0)
sigma_soft = pol_charge(F_fit, eps_r + eps_shift)
sigma_strained = pol_charge(fields(grid_v, sl, tuple(period * (1 + strain))))

print("INPUTS (rough GaN, AlN regime; GaN first)")
print(f"bilayer periods: {period[0]/nm:.3f}, {period[1]/nm:.3f} nm")
print(f"layer thicknesses: {thick[0]/nm:.2f}, {thick[1]/nm:.2f} nm")
print(f"relative permittivities: {eps_r[0]:.1f}, {eps_r[1]:.1f}")
print(f"zero-field polarisations: {P0[0]/uCcm2:.1f}, {P0[1]/uCcm2:.1f} uC/cm2")
print(f"in-plane lattice constant: {lattice_a/nm:.3f} nm")
print(f"core-plane separation: {plane_gap/nm:.3f} nm")
print(f"half-widths core, electron: {h_ion/nm:.2f}, {h_electron/nm:.2f} nm")
print(f"electron sheet charge per bilayer: {q_electron/uCcm2:.1f} uC/cm2")
print(f"potential grid: {len(grid_v)} points, {sl['L']/len(grid_v)/nm:.4f} nm")
print("MATCHED RECOVERY")
rel = (sl["z_el"] - sl["centres"]) / 1e-12
print(f"electron-sheet shifts mid-layer: {rel[6]:.3f}, {rel[18]:.3f} pm")
print(f"raw potential peak-to-peak: {np.ptp(grid_v):.3f} V")
amp = [2 * abs(h[0]) for h in harmonics]
print(f"first-harmonic amplitudes: {amp[0]:.3f}, {amp[1]:.3f} V")
print(f"fitted fields: {F_fit[0]/MVcm:.4f}, {F_fit[1]/MVcm:.4f} MV/cm")
print(f"closed-form fields: {F_closed[0]/MVcm:.4f}, {F_closed[1]/MVcm:.4f} MV/cm")
print(f"screened interface charge: {sigma_tot/uCcm2:.4f} uC/cm2")
print(f"same from averaged density: {charge_integral/uCcm2:.4f} uC/cm2")
print(f"raw-density integral range: {raw_integrals.min()/uCcm2:.1f} to "
      f"{raw_integrals.max()/uCcm2:.1f} uC/cm2")
print(f"polarisation charge: {sigma_P/uCcm2:.4f} uC/cm2 = {sigma_P/e/1e4:.3e} e/cm2")
print(f"shift on 4x coarser grid: {(sigma_coarse-sigma_P)/uCcm2:.1e} uC/cm2")
print("WINDOWS: ripple GaN, AlN (mV) | max local field error (MV/cm)")
print("  | sigma_P error (%), fit region centred, shifted 1/4 cell")
for name, rip, loc, err in rows:
    print(f"{name:10s} {1e3*rip[0]:9.3f} {1e3*rip[1]:9.3f} | {loc/MVcm:9.4f}"
          f" | {err[0]:9.4f} {err[1]:9.4f}")
print(f"GaN factor at -5%: exact {exact_factor:.5f}, product law {product_law:.5f}")
print(f"4x wide windows, sigma_P error: {wide_error:.3f} %")
print(f"same, shorter central fit: {wide_cured:.4f} %")
print("NEGLECTED EFFECTS (rough material values)")
print(f"13 GaN bilayers: F_GaN {F_thick[0]/MVcm:.4f} MV/cm, "
      f"sigma_P {pol_charge(F_thick)/uCcm2:.4f} uC/cm2")
print(f"mixed interfaces: F_GaN {F_mixed[0]/MVcm:.4f} MV/cm, "
      f"sigma_P {pol_charge(F_mixed)/uCcm2:.4f} uC/cm2")
print(f"GaN voltage drop: {drop_V:.3f} V; gap {gap_eV:.1f} eV; left {gap_left:.3f} eV")
print(f"GaN thickness where band edges meet at this field, no confinement: {gap_eV/abs(F_fit[0])/nm:.2f} nm")
print(f"masses electron, hole: {mass_el:.1f}, {mass_hole:.1f} m_e")
print(f"thermal carriers 300, 600 K: {carriers(300)/1e4:.1e}, "
      f"{carriers(600)/1e4:.1e} cm^-2")
print(f"GaN field / bulk breakdown field ({breakdown/MVcm:.0f} MV/cm): "
      f"{abs(F_fit[0])/breakdown:.2f}")
print(f"e33 {e33:.1f} C/m2, C33 {C33/1e9:.0f} GPa: permittivity shift {eps_shift:.3f}")
print(f"field-induced strains: {100*strain[0]:.3f}, {100*strain[1]:.3f} %")
print(f"sigma_P change, permittivity shift: {100*(sigma_soft/sigma_P-1):.2f} %")
print(f"sigma_P change, strain-size window error: "
      f"{100*(sigma_strained/sigma_P-1):.1e} %")
print("tests ok")
```

It prints:

```
INPUTS (rough GaN, AlN regime; GaN first)
bilayer periods: 0.260, 0.250 nm
layer thicknesses: 3.12, 3.00 nm
relative permittivities: 10.0, 9.0
zero-field polarisations: -3.0, -13.0 uC/cm2
in-plane lattice constant: 0.316 nm
core-plane separation: 0.065 nm
half-widths core, electron: 0.04, 0.12 nm
electron sheet charge per bilayer: 1482.2 uC/cm2
potential grid: 1224 points, 0.0050 nm
MATCHED RECOVERY
electron-sheet shifts mid-layer: 1.342, 1.468 pm
raw potential peak-to-peak: 9.534 V
first-harmonic amplitudes: 3.022, 3.047 V
fitted fields: -5.8337, 6.0671 MV/cm
closed-form fields: -5.8337, 6.0671 MV/cm
screened interface charge: 1.0537 uC/cm2
same from averaged density: 1.0537 uC/cm2
raw-density integral range: -160.7 to 173.4 uC/cm2
polarisation charge: 10.0000 uC/cm2 = 6.242e+13 e/cm2
shift on 4x coarser grid: 1.1e-04 uC/cm2
WINDOWS: ripple GaN, AlN (mV) | max local field error (MV/cm)
  | sigma_P error (%), fit region centred, shifted 1/4 cell
none        3894.807  3899.515 | 1910.7879 |   -0.0190   -1.8884
GaN only       0.000   148.670 |   72.2995 |   -0.7381   -0.9353
matched        0.000     0.000 |    0.0000 |    0.0000    0.0000
mean twice     1.492     1.493 |    0.7282 |    0.0000   -0.0007
both +5%       1.742    14.830 |    6.8510 |    0.0289    0.1125
both -5%      18.434     2.460 |    8.5234 |   -0.0354   -0.1483
both +10%     18.029    38.778 |   16.4318 |    0.0514    0.1801
both -40%    824.274   730.263 |  196.9689 |   -0.4478   -1.3333
GaN factor at -5%: exact 0.00490, product law 0.00433
4x wide windows, sigma_P error: -1.368 %
same, shorter central fit: 0.0000 %
NEGLECTED EFFECTS (rough material values)
13 GaN bilayers: F_GaN -5.6078 MV/cm, sigma_P 10.0000 uC/cm2
mixed interfaces: F_GaN -5.8027 MV/cm, sigma_P 10.0000 uC/cm2
GaN voltage drop: 1.820 V; gap 3.4 eV; left 1.580 eV
GaN thickness where band edges meet at this field, no confinement: 5.83 nm
masses electron, hole: 0.2, 1.5 m_e
thermal carriers 300, 600 K: 3.2e-01, 2.7e+06 cm^-2
GaN field / bulk breakdown field (3 MV/cm): 1.94
e33 1.0 C/m2, C33 400 GPa: permittivity shift 0.282
field-induced strains: -0.146, 0.152 %
sigma_P change, permittivity shift: 2.98 %
sigma_P change, strain-size window error: -1.1e-06 %
tests ok
```
